# Emission enhancement from dipole work in time-domain Maxwell simulation

## Result and conditions

A weakly coupled emitter in a structure radiates at a rate $\Gamma=F\Gamma_0$, where $\Gamma_0$ is its rate in the unbounded host. The factor follows from two pulsed simulations with the same cell $\Delta$, time step $\Delta t$ and source:

$$F(\omega)=\frac{W(\omega)}{W_{\rm hom}(\omega)},\qquad W(\omega)=-\mathrm{Re}\,[E(\omega)S^*(\omega)] .\tag{1}$$

Here $S$ is the transform of $\dot p(t)$, the rate of change of the dipole moment, and $E$ is the field along the dipole at its own grid node. Transforms use $f(\omega)=\int f(t)e^{i\omega t}dt$. On the grid, each quantity must be transformed at its own time stamp. The homogeneous run then obeys, to leading order,

$$\frac{W_{\rm hom}}{W_L}=1+\frac{(k\Delta)^2}{8}-\frac{(\omega\Delta t)^2}{12},\qquad W_L=\frac{|S|^2n\omega^2}{6\pi\varepsilon_0c^3}, \tag{2}$$

with $n$ the host index, $k=n\omega/c$ and $W_L$ the continuum value. Equation (2) belongs to the cylindrical grid used below, with the dipole along $z$ on the axis. The host is lossless and non-dispersive, and the emitter is a point.

## Why work gives the rate

Let the structure have modes $\mathbf f_m$ with $\int\varepsilon_r\mathbf f_m^*\cdot\mathbf f_{m'}\,dV=\delta_{mm'}$. The field operator of one mode has amplitude $\sqrt{\hbar\omega_m/2\varepsilon_0}\,\mathbf f_m$, so the golden rule for a transition dipole $\mathbf d$ gives

$$\Gamma=\frac{\pi\omega}{\hbar\varepsilon_0}\sum_m|\mathbf d\cdot\mathbf f_m|^2\delta(\omega-\omega_m).$$

A classical dipole of amplitude $\mathbf p$ excites mode $m$ with coefficient $a_m=\omega^2\mathbf f_m^*\cdot\mathbf p/[\varepsilon_0(\omega_m^2-\omega^2)]$. Its current amplitude is $-i\omega\mathbf p$, so it delivers the power $P=\frac{\omega}{2}\mathrm{Im}(\mathbf p^*\cdot\mathbf E)$. Causality means $\omega\to\omega+i0$, and the imaginary part of $1/(\omega_m^2-\omega^2)$ becomes $(\pi/2\omega)\delta(\omega_m-\omega)$. Thus

$$P=\frac{\pi\omega^2}{4\varepsilon_0}\sum_m|\mathbf p\cdot\mathbf f_m|^2\delta(\omega-\omega_m).$$

For $\mathbf p=2\mathbf d$ this is $\hbar\omega\Gamma$. Rate ratios are therefore power ratios.

In the host the modes are plane waves of amplitude $1/(n\sqrt V)$. The two polarisations together give $d^2\sin^2\theta/(n^2V)$, the angular integral is $8\pi/3$, and the mode sum supplies $V(n\omega/c)^2(n/c)/(2\pi)^3$. Hence

$$\Gamma_0=\frac{n\omega^3d^2}{3\pi\varepsilon_0\hbar c^3}.$$

Setting $p=2d$ in $\hbar\omega\Gamma_0$ gives $P=n\omega^4|p|^2/(12\pi\varepsilon_0c^3)$. Since $W$ omits the factor $\frac12$ of a time average, this reproduces $W_L$. The response is linear, so $W/|S|^2$ does not depend on the pulse.

## The grid and its power balance

Axial symmetry leaves $E_z,E_r,H_\phi$:

$$\mu_0\partial_tH_\phi=\partial_rE_z-\partial_zE_r,\quad \varepsilon\partial_tE_r=-\partial_zH_\phi,\quad \varepsilon\partial_tE_z=\frac1r\partial_r(rH_\phi)-J .$$

Place $E_z$ at $r_i=i\Delta$ and half-integer heights, $E_r$ at half-integer radii and integer heights, and $H_\phi$ at half-integer positions in both. Every derivative becomes a centred difference. On the axis, the circulation of $H_\phi$ around radius $\Delta/2$, divided by the enclosed area, gives $4H_\phi(\Delta/2)/\Delta$. The source cell has volume $V_0=\pi\Delta^3/4$, hence $J=\dot p/V_0$.

Electric fields live at whole steps, magnetic fields and currents at half steps. With these stamps, each time difference becomes multiplication by

$$\frac{e^{-i\omega\Delta t/2}-e^{i\omega\Delta t/2}}{\Delta t}=-i\Omega,\qquad \Omega=\frac{2}{\Delta t}\sin\frac{\omega\Delta t}{2}.$$

Multiply the electric equations by $E^*$ and the cell volumes, and sum over a closed cylinder of radius $r_I$. The radial part of the magnetic term is $2\pi\Delta$ times

$$\sum_{i=0}^{I-1}E_i^*(r_{i+\frac12}H_{i+\frac12}-r_{i-\frac12}H_{i-\frac12})
=-\sum_{i=0}^{I-1}r_{i+\frac12}H_{i+\frac12}(E_{i+1}^*-E_i^*)+r_{I-\frac12}H_{I-\frac12}E_I^* .$$

The axis fits this form, with the term at $i-\frac12$ absent for $i=0$, because $V_0\,4H_{1/2}/\Delta=2\pi\Delta\,r_{1/2}H_{1/2}$. The vertical sum works the same way. The sums on the right equal $\sum H\,(\nabla\times E^*)_\phi V$. By the magnetic equation this is $-i\Omega\mu_0\sum|H|^2V$, which is imaginary; the electric energy term is imaginary too. The real part leaves

$$-\mathrm{Re}(ES^*)=\mathrm{Re}\sum_{\rm box}(\mathbf E\times\mathbf H^*)\cdot\mathbf A, \tag{3}$$

where boundary $E$ is paired with the adjacent inner $H$. The balance has no discretisation error once the fields have died out in a lossless box.

If $E$ is instead given the stamp of the current, $-ES^*$ is multiplied by $e^{-i\omega\Delta t/2}$, and its imaginary part leaks into $W$. Near the source the field is quasi-static, $E\simeq-\eta p/(\varepsilon\Delta^3)$ with $\eta$ a number set by the cell. Since $p=iS/\omega$, the imaginary part is $\eta|S|^2/(\omega\varepsilon\Delta^3)$, or $6\pi\eta/(k\Delta)^3$ in units of $W_L$. Multiplication by $\omega\Delta t/2$ leaves an error proportional to $\Delta^{-2}$ at fixed $c\Delta t/\Delta$: refinement makes it worse.

## Stability

Eliminating $E$ gives $H^{n+1}-2H^n+H^{n-1}=-(c\Delta t)^2MH$, which is stable when $(c\Delta t)^2$ times the largest eigenvalue of $M$ is below 4. That eigenvalue cannot exceed the largest absolute row sum. At the axis the radial row is $(4.5H_{1/2}-1.5H_{3/2})/\Delta^2$, with sum $6/\Delta^2$. For $i\ge1$ the row sum is

$$\frac1{\Delta^2}\left[\frac{i+\frac12}{i}+\frac{i+\frac12}{i+1}+\frac{i+\frac32}{i+1}+\frac{i-\frac12}{i}\right]=\frac4{\Delta^2}.$$

The vertical part adds $4/\Delta^2$. Hence $c\Delta t<2\Delta/\sqrt{10}=0.632\Delta$ suffices. A dielectric with $\varepsilon_r\ge1$ lowers the positive quadratic form and keeps the bound valid. The runs use $c\Delta t=0.6\Delta$.

## Error of the homogeneous power

Take a lateral eigenfunction $\varphi_i$ with $\varphi_0=1$ and eigenvalue $-\kappa^2$ of the discrete radial operator, multiplied by $e^{iqz}$. A vertical difference gives $iQ$, with $Q=(2/\Delta)\sin(q\Delta/2)$. Let $a$ be the amplitude of $E_z$, $j$ that of $J$, and let $b,g$ multiply the radial difference of $\varphi$ in $H_\phi,E_r$. Then

$$-i\Omega\mu_0b=a-iQg,\qquad \Omega\varepsilon g=Qb,\qquad -i\Omega\varepsilon a=-\kappa^2b-j.$$

With $K=n\Omega/c$, the first two give $b=i\Omega\varepsilon a/(K^2-Q^2)$. The third then gives

$$a=\frac{j(K^2-Q^2)}{i\Omega\varepsilon(K^2-Q^2-\kappa^2)},\qquad
-\mathrm{Re}\frac aj=\frac{\pi\kappa^2}{\Omega\varepsilon}\delta(K^2-Q^2-\kappa^2).$$

Two weights remain. The vertical one is elementary: the roots $\pm q$ together give

$$\int dq\,\delta(K^2-\kappa^2-Q^2)=\frac1{Q\cos(q\Delta/2)}\simeq\frac1Q\left(1+\frac{Q^2\Delta^2}{8}\right).$$

For the radial one, set $\kappa\Delta=2\sin(\theta/2)$. The eigenvalue equation becomes

$$(i+\tfrac12)\varphi_{i+1}+(i-\tfrac12)\varphi_{i-1}=2i\cos\theta\,\varphi_i ,$$

the recurrence of the Legendre functions $P_{i-1/2}(\cos\theta)$. The axis requires $\varphi_1-\varphi_0=-\kappa^2\Delta^2\varphi_0/4$. Since $P_\nu(\cos\theta)\simeq1-\nu(\nu+1)\theta^2/4$, we have $P_{1/2}-P_{-1/2}\simeq-\theta^2/4$, so the condition holds to the order needed and $\varphi_i=P_{i-1/2}/P_{-1/2}$.

Cell areas in units of $2\pi\Delta^2$ are $\frac18$ on the axis and $i$ elsewhere. At large $i$, $P_{i-1/2}\simeq\sqrt{2/(\pi i\sin\theta)}\cos(i\theta-\pi/4)$. On a disc of $M$ cells the norm $\sum i\varphi_i^2$ therefore approaches $M/(\pi\sin\theta\,P_{-1/2}^2)$, and the modes are spaced by $\pi/M$ in $\theta$. The weight of a point source on the axis is

$$\frac M\pi d\theta\,\frac18\,\frac{\pi\sin\theta P_{-1/2}^2}{M}
=\frac{\Delta^2}{8}\kappa\,d\kappa\left(1+\frac{\kappa^2\Delta^2}{8}\right),$$

using $\sin\theta\,d\theta=\Delta^2\kappa\,d\kappa$ and $P_{-1/2}\simeq1+\theta^2/16$. The vertical expansion of the point source supplies $\Delta\,dq/2\pi$, and the source density supplies $1/V_0$. Their product with $\Delta^2/8$ is $1/4\pi^2$. Since $\kappa^2+Q^2=K^2$,

$$\frac{W_{\rm hom}}{|S|^2}=\frac1{4\pi\Omega\varepsilon}\left(1+\frac{K^2\Delta^2}{8}\right)\int_0^K\frac{\kappa^3d\kappa}{\sqrt{K^2-\kappa^2}}
=\frac{n\Omega^2}{6\pi\varepsilon_0c^3}\left(1+\frac{K^2\Delta^2}{8}\right).$$

The integral is $2K^3/3$. Expanding $\Omega^2=\omega^2[1-(\omega\Delta t)^2/12]$ gives (2).

In a layered structure with the source inside the host, reflections multiply each lateral component, but its two source weights are unchanged. Their leading correction again contains $\kappa^2+Q^2=K^2$ and leaves the integral as a common factor, which normalisation removes. Errors of phase and of interfaces remain, and their sign and size decide whether the total error falls.

## An independent result for a layer

Let a host layer of thickness $L$ lie on a perfect mirror, with air above and the dipole at height $h$. Write $k_0=\omega/c$, $s=\kappa/k_0$, $\kappa_1=\sqrt{n^2-s^2}$ and $\kappa_2=\sqrt{1-s^2}$. The source emits equal $E_z$ waves up and down. Let $U$ and $D$ be the total upgoing and downgoing amplitudes leaving the source plane, $u=r_te^{2ik_0\kappa_1(L-h)}$ and $v=e^{2ik_0\kappa_1h}$, the mirror reflecting $H_\phi$ with coefficient $+1$. Then $U=1+vD$ and $D=1+uU$, so $U=(1+v)/(1-uv)$. The field at the source is $(1+u)U$ instead of 1, and

$$F=\frac32\mathrm{Re}\int_0^\infty\frac{s^3}{n^3\kappa_1}\frac{(1+u)(1+v)}{1-uv}\,ds,\qquad
r_t=\frac{\kappa_1-n^2\kappa_2}{\kappa_1+n^2\kappa_2}. \tag{4}$$

Continuity of $H_\phi$ and of $E_r\propto\kappa_jH_\phi/n_j^2$ gives $r_t$. Guided modes are poles on the real axis; absorption would lift them, so the contour passes below.

Without the top surface $u=0$. Substituting $\mu=\kappa_1/n$ and $x=2kh$,

$$F=1+\frac32\int_0^1(1-\mu^2)\cos(x\mu)\,d\mu=1-3\left(\frac{\cos x}{x^2}-\frac{\sin x}{x^3}\right).$$

This tends to 2 at the mirror, where the image doubles the part of the field that takes work from the current, and to 1 far away.

With the top surface, the range $s<1$ is light that escapes. There $r_t$ is real, and the real part of the fraction in (4) gives

$$F_{\rm air}=3\int_0^1\frac{s^3}{n^3\kappa_1}\cos^2(k_0\kappa_1h)\,T\,ds,\qquad T=\frac{1-r_t^2}{|1-r_te^{2ik_0\kappa_1L}|^2}. \tag{5}$$

For $1<s<n$, $|r_t|=1$ and the integrand is imaginary away from the poles. The remainder $F-F_{\rm air}$ is guided.

## Worked example: a mid-infrared emitter

Intersubband transitions in GaAs/AlGaAs wells have dipoles normal to the wells, which suits this geometry. Take a vacuum wavelength of 10 000 nm and the rough index $n=3.3$. The layer is 1500 nm thick on a mirror, with the dipole at 750 nm. In a second structure the layer is etched to a disc of radius 2000 nm centred on the dipole. The mirror is perfect in both simulations.

The pulse is $p=e^{-(t-t_0)^2/2\tau^2}\cos\omega(t-t_0)$ with $\tau=26.5$ fs and $t_0=159$ fs. The current uses differences of $p$, so no charge is left behind. Permittivities at interface nodes are averages of the adjacent cells. In the outer region both $E$ and $H$ are multiplied by $e^{-\sigma\Delta t}$ each step, with $\sigma$ growing as the cube of depth. Equal rates replace $\omega$ by $\omega+i\sigma$ in both equations and preserve the impedance at normal incidence; oblique waves are partly reflected, and strongly so near grazing incidence.

Grids with 9, 15 and 21 cells per layer have $\Delta=166.7$, 100.0 and 71.4 nm. On the coarsest, $k\Delta=0.3456$ and $\omega\Delta t=0.0628$, so (2) gives

$$1+0.01493-0.00033=1.01460 .$$

The simulation gives 1.01460. On the other grids it gives 1.00525 and 1.00268, against predictions of 1.00526 and 1.00268. With the half-step slip the same three runs give 6.5, 16.9 and 32.4. The excess grows nearly as $\Delta^{-2}$, as derived.

For the layer, numerical quadrature of (4) gives $F=1.1616$.

| $\Delta$ (nm) | layer $F$ from (1) | relative error | error using $W_L$ |
|---:|---:|---:|---:|
| 166.7 | 1.1591 | −0.22% | 1.24% |
| 100.0 | 1.1608 | −0.07% | 0.45% |
| 71.4 | 1.1612 | −0.03% | 0.24% |

Here normalisation on the grid reduces the error at each cell size. If the error is proportional to $\Delta^2$, the two finest values, taken before rounding, extrapolate as

$$F_\infty=F_{21}+\frac{15^2}{21^2-15^2}(F_{21}-F_{15})=1.1617,$$

within 0.01% of the quadrature.

The quadrature also gives $F_{\rm air}\simeq2.5\times10^{-5}$: almost all the light is guided. The value is this small because of the chosen height. At $s=0$ the phase in (5) is $k_0nh=1.555$, close to $\pi/2$, so the dipole sits near a node of $E_z$ for every escaping wave. The distance of the phase from $\pi/2$ is about $0.0157+0.0731s^2$, matched at $s=0$ and $s=1$. Since $L=2h$, the phase $2k_0\kappa_1L$ in $T$ is close to $2\pi$, so $T\simeq(1+r_t)/(1-r_t)=\kappa_1/(n^2\kappa_2)$ except near grazing emission, and

$$F_{\rm air}\approx\frac3{n^5}\int_0^1\frac{s^3(0.0157+0.0731s^2)^2}{\sqrt{1-s^2}}ds\approx2.9\times10^{-5}.$$

This is about 15% above the quadrature, mainly because the approximate $T$ is too large near grazing emission. With the squared cosine in (5) set to 1 instead, the same approximation gives $(3/n^5)(2/3)=2/n^5=0.005$. The node thus lowers $F_{\rm air}$ by a factor of order 100, but even without it $F_{\rm air}$ would be far below 1.

## Convergence of the disc

At 10 000 nm the disc gives $F=2.845$, 2.878 and 2.887 on the three grids. Successive changes are 0.0329 and 0.0088, a ratio of 3.7. An error proportional to $\Delta^2$ would give

$$\frac{1/9^2-1/15^2}{1/15^2-1/21^2}=3.6,$$

so extrapolation is reasonable and yields 2.896. The peak wavelength moves from 10 074 to 10 044 to 10 036 nm and extrapolates to 10 027 nm, where $F\simeq2.90$.

Run length and wall position matter as well as cell size. On the coarsest grid, extending the light path $ct$ from 400 to 800 µm changes $F$ by 0.004%. The flux through a closed box in the longer run agrees with the work to $1.3\times10^{-6}$, as (3) requires. Moving the outer walls 4500 nm outward, with absorber thickness fixed, changes the disc's $F$ by −0.26% and the layer's by −0.02%. One such shift shows the scale of the wall error, but not its sign. In the disc this scale is close to the remaining cell error of the finest grid, 0.3%, and extrapolation in $\Delta$ cannot remove it. A fair statement is $F=2.90$, uncertain by about 0.01. Flux balance alone would not reveal this, because it holds on any grid and for any walls.

The disc has no guided layer modes to carry light away, so in the lossless model all its power leaves as radiation above the mirror. The ratio of the disc's $F$ to the layer's $F_{\rm air}$, about $10^5$ for a perfect mirror, includes the factor of order 100 from the node in the unpatterned layer, so it is not a general gain from etching.

## Relation to a real emitter

Emitter position matters strongly. Real wells fill the disc, whereas $F=2.90$ holds on the axis. After the pulse, the time-summed $E_z^2$ at dipole height, averaged over the disc area, is 0.20 of its axial value. For emission at 10 000 nm, the power that displaced dipoles give to axially symmetric fields, averaged in the same way, is about 0.16 of the axial value; fields of other angular order also act off the axis and were not computed. A Gaussian line of rough width 10 meV lowers the finest-grid value from 2.89 to 2.66, or 8%. Gold with rough Drude parameters (plasma energy 9 eV, damping 0.07 eV) has a surface resistance of 1.41 Ω; applied to the lossless disc's magnetic field within 4500 nm of the axis, it absorbs 5.5% of the dipole power. Gold also changes the field in the disc and lowers $F$ itself by about 5%, so the power leaving this region falls by about 11%. Part of that power travels along the gold as grazing and surface-bound waves, with a decay length of order a centimetre. On an unbounded mirror it is absorbed further out, and the far-field power falls by about 18% in all. In the layer, (4) with the gold reflection coefficient changes $F$ by −0.2%. The small part $F_{\rm air}$ is far more sensitive: the field enters the gold slightly and shifts the node, which lowers $F_{\rm air}$ by a factor of about 6. Free carriers at $10^{17}$ cm⁻³ shift the index by −0.02 and the layer's $F$ by 0.3%. Carriers in the lower subband of the wells matter far more, because they absorb at the emission line. At the same mean density and a 10 meV linewidth they give the permittivity along $z$ an imaginary part at line centre of about 1.4 for a Lorentzian line and 2.1 for a Gaussian one, enough to cut the power radiated by the disc by more than half. The lossless results here therefore require a nearly empty lower subband. Thermal photons at 300 K add 0.8% stimulated emission.

For a rough dipole of $e\times2$ nm the host radiative lifetime is about 105 ns, and on the axis of the disc it is about $105/2.9=36$ ns. With a rough non-radiative time of 1 ps, the radiative efficiency is $1\ \mathrm{ps}/36\ \mathrm{ns}\approx3\times10^{-5}$. In this regime efficiency is proportional to $F$, but the total decay rate hardly changes, so a lifetime measurement would not show the enhancement.
